# Why does a fourfold crossing survive on the fourfold axis of Cd₃As₂?

**Question.** Suppose two doubly degenerate bands of Cd₃As₂ meet at a point on the fourfold axis, and the crystal has inversion and time reversal symmetry. Spin–orbit coupling is included. Why don't the bands repel? Would the same crossing survive on a twofold axis? And what decides where on the axis it sits? I'd like to see the argument in steps I can check.

---

**Answer.** The bands do not repel if the two doublets carry different pairs of rotation eigenvalues. A fourfold axis offers two such pairs, a twofold axis one. Band inversion then forces the crossing, and the band parameters set its position. Here is the argument as a chain of problems.

**Conventions.** The electrons are independent and have spin 1/2. The axis is $z$, and "on the axis" means $\mathbf k=(0,0,k)$. The rotation by $2\pi/n$ is $C_n=e^{-2\pi iJ_z/n}$, so $C_n^n=-1$. Inversion $P$ and time reversal $T$ obey $P^2=1$, $T^2=-1$, and $P$, $T$ and $C_n$ commute with one another. I write $\Theta=PT$. Up to Problem 5 the axis is symmorphic: $C_n$ contains no fractional translation, and the inversion centre lies on the axis. A crossing is called *stable* if small perturbations that keep $C_n$, $P$ and $T$ can move it but not remove it.

## Problem 1: the labels of a doublet

Show that every level on the axis is at least twofold degenerate, and that a state with $C_n$ eigenvalue $u$ has a partner with eigenvalue $u^*$.

**Solution.** $P$ and $T$ each reverse $\mathbf k$, so $\Theta$ keeps it. $\Theta$ is antiunitary, commutes with the Hamiltonian, and satisfies $\Theta^2=P^2T^2=-1$. Hence $\Theta\psi$ has the same $\mathbf k$ and energy as $\psi$.

Antiunitarity means $\langle\Theta a|\Theta b\rangle=\langle b|a\rangle$. Put $a=\psi$ and $b=\Theta\psi$:

$$\langle\Theta\psi|\psi\rangle=\langle\Theta\psi|\Theta^2\psi\rangle=-\langle\Theta\psi|\psi\rangle=0 .$$

The two states are therefore orthogonal, which proves the degeneracy. If $C_n\psi=u\psi$, then

$$C_n\Theta\psi=\Theta C_n\psi=\Theta(u\psi)=u^*\,\Theta\psi .$$

So a doublet carries the pair $(u,u^*)$, and $C_n^n=-1$ requires $u^n=-1$.

## Problem 2: counting the pairs

How many different pairs are there for $n=2,3,4,6$?

**Solution.** The labels are the roots of $x^n+1$. A pair with $u\ne u^*$ contributes the real factor $x^2-2x\,\mathrm{Re}\,u+1$. A real root contributes a linear factor, and its doublet carries the same label twice.

| $n$ | $x^n+1$ in real factors | pairs $(u,u^*)$ | number |
|---|---|---|---|
| 2 | $x^2+1$ | $(i,-i)$ | 1 |
| 3 | $(x+1)(x^2-x+1)$ | $(-1,-1)$, $(e^{i\pi/3},e^{-i\pi/3})$ | 2 |
| 4 | $(x^2-\sqrt2x+1)(x^2+\sqrt2x+1)$ | $(e^{i\pi/4},e^{-i\pi/4})$, $(e^{3i\pi/4},e^{-3i\pi/4})$ | 2 |
| 6 | $(x^2+1)(x^2-\sqrt3x+1)(x^2+\sqrt3x+1)$ | $(i,-i)$, $(e^{i\pi/6},e^{-i\pi/6})$, $(e^{5i\pi/6},e^{-5i\pi/6})$ | 3 |

On a twofold axis any two doublets carry the same pair. On the other three axes they can differ.

## Problem 3: which crossings are stable?

Consider a model with two doublets. Show that they can cross stably if their pairs differ, and that they cannot if both carry the same pair with $u\ne u^*$.

**Solution.** Since $C_n$ commutes with the Hamiltonian on the axis, states $a$ and $b$ with labels $u_a$ and $u_b$ satisfy

$$(u_a-u_b)\,\langle a|H|b\rangle=0 .$$

*Different pairs.* Two pairs that share one label also share its conjugate, so different pairs have no label in common. Every matrix element between the doublets then vanishes. Within each doublet there is a single energy, by Problem 1. With $E_1$ and $E_2$ for the two doublets, a fourfold crossing needs the one condition

$$M(k)\equiv\tfrac12\left[E_1(k)-E_2(k)\right]=0 .$$

If $M$ changes sign along the axis, a sufficiently small change of $M$ cannot undo the sign change. The crossing is stable.

*Same pair.* The sector with label $u$ now holds one state from each doublet. Apart from a common energy, its Hamiltonian is

$$h_u=\begin{pmatrix}M&w\\ w^*&-M\end{pmatrix},\qquad E=\pm\sqrt{M^2+|w|^2}.$$

$\Theta$ copies these energies into the sector $u^*$. A fourfold crossing needs three real conditions: $M=0$, $\mathrm{Re}\,w=0$ and $\mathrm{Im}\,w=0$.

We must check that $P$ and $T$ permit a perturbation that violates them. $T$ ties the sector $u$ at $k$ to the sector $u^*$ at $-k$, so it fixes the second sector and leaves the first one free. $P$ ties $h_u(k)$ to $h_u(-k)$: $M$ is even in $k$, while $w$ is even for doublets of equal parity and odd for doublets of opposite parity. Let $d$ be the lattice period along the axis.

- Equal parity: add small constants to $M$, $\mathrm{Re}\,w$ and $\mathrm{Im}\,w$. This shifts the smooth curve $(M,\mathrm{Re}\,w,\mathrm{Im}\,w)$ in a three-dimensional space. The curve has zero volume, so arbitrarily small shifts make it miss the origin.
- Opposite parity: add a constant to $M$ and multiples of $\sin kd$ to $\mathrm{Re}\,w$ and $\mathrm{Im}\,w$. For $0<k<\pi/d$ the same argument applies to the curve $(M,\mathrm{Re}\,w/\sin kd,\mathrm{Im}\,w/\sin kd)$. At $k=0$ and $k=\pi/d$ the constant added to $M$ can be chosen to keep $M\ne0$.

The crossing can thus be removed by an arbitrarily small symmetric perturbation. With Problem 2, this rules out stable fourfold crossings on a $C_2$ axis and permits them for $C_3$, $C_4$ and $C_6$.

## Problem 4: what band inversion does

Two doublets with different pairs have one energy order at $k=0$ and the opposite order at $k=\pi/d$. Show that they must cross at points $\pm k_0$. Find $k_0$ for $M(k)=m-t\cos kd$ with $t>|m|$.

**Solution.** The premise says that $M(0)$ and $M(\pi/d)$ have opposite signs. $M$ is continuous, so it vanishes somewhere in between, at $k_0$. Inversion gives $M(-k)=M(k)$, so $-k_0$ is a crossing too.

For the cosine model, $M(0)=m-t<0$ and $M(\pi/d)=m+t>0$. The cosine is monotonic between these points, so there is one crossing on each half of the axis:

$$k_0=\frac1d\arccos\frac mt,\qquad \left.\frac{dM}{dk}\right|_{k_0}=t\,d\sin k_0d=d\sqrt{t^2-m^2}.$$

The inversion guarantees that the crossings exist; the ratio $m/t$ places them. As $m$ rises to $t$, both move to $k=0$ and merge there. For $m>t$ the order is the same along the whole axis and no crossing is left.

## Problem 5: the dispersion is a cone

On a $C_4$ axis, let doublet 1 be even under $P$ with $J_z=\pm\frac12$, and let doublet 2 be odd with $J_z=\pm\frac32$. Find the Hamiltonian to first order in $k_x,k_y$ and the energies near $k_0$.

**Solution.** Call the states $s_{\pm1/2}$ and $p_{\pm3/2}$. Their labels are $u=e^{-i\pi J_z/2}$, so the doublets carry the two different pairs of the fourfold axis. If $R$ rotates $\mathbf k$ by a quarter turn, then $C_4H(\mathbf k)C_4^{-1}=H(R\mathbf k)$, or

$$H_{ab}(R\mathbf k)=u_au_b^*\,H_{ab}(\mathbf k).$$

The combinations $k_\pm=k_x\pm ik_y$ pick up factors $\pm i$ under $R$. Go through the entries:

- Between $s_{1/2}$ and $p_{3/2}$ the factor $u_au_b^*$ is $i$. The entry is $Ak_+$, and the phase of $p_{3/2}$ can be chosen to make $A$ real.
- Between $s_{1/2}$ and $p_{-3/2}$ the factor is $-1$. Neither a constant nor a linear term has this factor. The same holds for $s_{-1/2}$ and $p_{3/2}$.
- Within one doublet, $\Theta$ makes the block a multiple of the identity. Its coefficient is unchanged by $R$, so it has no linear term.
- The entry between $s_{-1/2}$ and $p_{-3/2}$ follows from $\Theta$. Choose phases with $\Theta s_{1/2}=-s_{-1/2}$ and $\Theta p_{3/2}=p_{-3/2}$. The entry is then $-(Ak_+)^*=-Ak_-$.

In the order $s_{1/2},p_{3/2},s_{-1/2},p_{-3/2}$, and with the common energy of both doublets set to zero,

$$H=\begin{pmatrix}M&Ak_+&0&0\\ Ak_-&-M&0&0\\ 0&0&M&-Ak_-\\ 0&0&-Ak_+&-M\end{pmatrix}.$$

Squaring gives $H^2=(M^2+A^2k_\parallel^2)\,\mathbb 1$ with $k_\parallel^2=k_x^2+k_y^2$. Since $H$ has zero trace, both signs of the energy occur twice. With $q=k-k_0$ and $M\approx M'(k_0)\,q$,

$$E=\pm\hbar\sqrt{v_z^2q^2+v_\parallel^2k_\parallel^2},\qquad \hbar v_z=|M'(k_0)|,\quad \hbar v_\parallel=|A(k_0)|.$$

If both slopes are nonzero, the energy is linear in every direction. The crossing is a three-dimensional Dirac point.

## Problem 6: does a screw axis spoil the labels?

Replace $C_4$ by $S=T_{\boldsymbol\tau}C_4$, where $T_{\boldsymbol\tau}$ translates by a vector with $z$ component $\tau$. Show that the pairs of Problem 2 survive at every $k$ on the axis.

**Solution.** A lattice translation by $\mathbf t$ multiplies a Bloch state by $e^{-i\mathbf k\cdot\mathbf t}$. On the axis only $t_z$ enters this phase. In $S^4$ the lateral shifts cancel, so $S^4=-T_{4\tau\hat z}$, and the eigenvalues of $S$ are

$$s=u\,e^{-ik\tau},\qquad u^4=-1 .$$

Inversion reverses the translation: $PSP^{-1}=T_{-2\boldsymbol\tau}S$. Both sides belong to the space group, so $2\boldsymbol\tau$ is a lattice vector. For $S\psi=s\psi$ this gives

$$S\,\Theta\psi=T_{2\boldsymbol\tau}\,\Theta S\psi=s^*e^{-2ik\tau}\,\Theta\psi=u^*e^{-ik\tau}\,\Theta\psi .$$

At a given $k$ all labels carry the common factor $e^{-ik\tau}$, and doublets still carry $(u,u^*)$. Doublets with different pairs remain uncoupled. If their order differs between two points of the axis, and the labels are followed continuously in $k$, they cross in between.

## Problem 7: Cd₃As₂ on the fourfold axis

Apply the result to a four-band model for Cd₃As₂. Then deform the model so that $C_4$ is reduced to $C_2$, while $P$ and $T$ stay.

**Solution.** I assume a symmorphic fourfold axis and the two doublets of Problem 5, with $M(k)=m-t\cos kd$ and constant $A$. The parameters are also assumed: $d=$ 2 nm, $t=$ 0.1 eV, $m=$ 0.08 eV and $A=$ 0.3 eV nm. The numbers below are therefore those of the model, not measured properties of Cd₃As₂.

*Do the bands cross?* The labels are $e^{\mp i\pi/4}$ for $J_z=\pm\frac12$ and $e^{\mp3i\pi/4}$ for $J_z=\pm\frac32$. The pairs differ, so Problem 3 forbids coupling on the axis. Since $t>|m|$, the doublets are inverted at $k=0$ relative to $k=\pi/d$, and Problem 4 gives two Dirac points at

$$k=\pm k_0,\qquad k_0=\frac1d\arccos\frac mt,$$

with $k_0=$ 0.322 nm⁻¹.

*How steep are the cones?* From Problems 4 and 5,

$$v_z=\frac{d\sqrt{t^2-m^2}}{\hbar},\qquad v_\parallel=\frac{A}{\hbar},$$

which gives $v_z=$ 1.82 × 10⁵ m/s and $v_\parallel=$ 4.56 × 10⁵ m/s.

*How robust are they?* At $k=0$ we have $|M|=t-m=$ 20.0 meV, and at $k=\pi/d$ the value $t+m$ is larger. A perturbation that keeps all three symmetries and changes $M$ by less than $t-m$ everywhere leaves both signs intact. The crossings move but stay.

*What if only $C_2$ is left?* The labels of $C_2=C_4^2$ are the squares of the old ones. Both doublets now carry $(i,-i)$. In particular, $s_{1/2}$ and $p_{-3/2}$ share the label $-i$ and may couple. Their parities are opposite, so the coupling is odd in $k$. Take $w=g\sin kd$ with an assumed $g=$ 0.02 eV. $\Theta$ puts the same real coupling between $s_{-1/2}$ and $p_{3/2}$. Squaring the enlarged matrix gives

$$E^2=M^2+A^2k_\parallel^2+g^2\sin^2kd .$$

For $g\neq0$ the right side cannot vanish: $\sin kd=0$ requires $k=0$ or $k=\pi/d$ within the zone, up to sign, and $M\ne0$ there. The smallest $E^2$ lies at $k_\parallel=0$. With $x=\cos kd$ we minimise

$$(m-tx)^2+g^2(1-x^2)\quad\Rightarrow\quad x=\frac{tm}{t^2-g^2},$$

which is an allowed cosine for $t|m|<t^2-g^2$, a condition the parameters meet. Inserting $x$ gives the gap between the upper and lower doublets:

$$E_g=2|g|\sqrt{1-\frac{m^2}{t^2-g^2}} .$$

Here $E_g=$ 23.1 meV. The inversion at $k=0$ is unchanged by the deformation, since $w$ vanishes there. What has been lost is the difference between the rotation labels, and with it the Dirac points.

So, to your three questions: the bands of the Cd₃As₂ model do not repel because $J_z=\pm\frac12$ and $J_z=\pm\frac32$ are different pairs under $C_4$. They become the same pair under $C_2$, where the crossing is not stable. Band inversion makes the crossings occur at $\pm k_0$, and $\cos k_0d=m/t$ says where.